# Spilling Parameter and the Sum of Mulliken and Loewdin Charges

## Two charge analyses with the same deficit

A one-dimensional model crystal has four electrons per cell. Its plane-wave states are projected onto one s-like and one p-like orbital on each of two sites. For the s orbital on site A, Mulliken analysis gives 1.972 electrons and Loewdin analysis gives 1.836. The two schemes disagree on every orbital, yet both sets of charges add up to 3.9939 electrons. The common deficit of 0.0061 is the part of the occupied states that lies outside the space spanned by the orbitals. It does not depend on the partitioning scheme, and the spilling parameter measures it.

## Conventions

The algebra uses atomic units; the example uses eV and angstrom. The crystal is periodic over \(N_k\) cells of volume \(\Omega\) and is sampled on the full uniform mesh of \(N_k\) wavevectors, each with weight \(w_k=1/N_k\). The states \(\psi_{nk}\) are orthonormal under the ordinary inner product, as with norm-conserving pseudopotentials. Occupations \(f_{nk}\) lie between 0 and 2, spin included, and

\[
N=\sum_k w_k\sum_n f_{nk}
\]

is the number of electrons per cell. The Bloch sum of an atomic orbital \(\phi_\mu\) centred at \(\tau_\mu\) is

\[
\phi_{\mu k}(r)=\frac{1}{\sqrt{N_k}}\sum_R e^{ik\cdot R}\,\phi_\mu(r-R-\tau_\mu).
\]

To find its component on the plane wave \(e^{i(k+G)\cdot r}/\sqrt{N_k\Omega}\), shift the integration variable in each term. This produces \(e^{-i(k+G)\cdot(R+\tau_\mu)}\), and since \(e^{-iG\cdot R}=1\) the phases containing \(R\) cancel. The \(N_k\) equal terms give

\[
\langle k+G|\phi_{\mu k}\rangle
=\frac{N_k}{\sqrt{N_k}\sqrt{N_k\Omega}}\,e^{-i(k+G)\cdot\tau_\mu}\hat\phi_\mu(k+G)
=\frac{e^{-i(k+G)\cdot\tau_\mu}}{\sqrt{\Omega}}\,\hat\phi_\mu(k+G),
\]

with \(\hat\phi_\mu(q)=\int\phi_\mu(r)e^{-iq\cdot r}dr\). Different mesh points use disjoint sets of plane waves, so their orbitals and states are mutually orthogonal and each \(k\) can be treated separately. The index \(k\) is dropped until the final sums.

Define the overlap matrix \(S_{\mu\nu}=\langle\phi_\mu|\phi_\nu\rangle\) and the projections \(B_{\mu n}=\langle\phi_\mu|\psi_n\rangle\), with column \(b_n\) for state \(n\). The orbitals are assumed linearly independent. Then \(c^\dagger Sc=\|\sum_\mu c_\mu\phi_\mu\|^2>0\) for every nonzero \(c\), so \(S\) is positive definite and \(S^{-1}\) and \(S^{\pm1/2}\) exist.

## The best approximation to a plane-wave state

Approximate a normalized state \(\psi\) by \(\sum_\mu c_\mu\phi_\mu\). The squared error is

\[
F(c)=\Big\|\psi-\sum_\mu c_\mu\phi_\mu\Big\|^2
=1-c^\dagger b-b^\dagger c+c^\dagger Sc .
\]

Completing the square gives

\[
F(c)=1-b^\dagger S^{-1}b+(c-S^{-1}b)^\dagger S\,(c-S^{-1}b).
\]

Indeed, the last term expands to \(c^\dagger Sc-c^\dagger b-b^\dagger c+b^\dagger S^{-1}b\), whose final part cancels the second term. Because \(S\) is positive definite, the unique minimum is at

\[
c=S^{-1}b,\qquad F_{\min}=1-b^\dagger S^{-1}b .
\]

The inverse overlap is therefore a consequence of least squares. The choice \(c=b\) is the minimizer only when \(Sb=b\), for example for orthonormal orbitals.

## Dual orbitals and the projector

The same coefficients are obtained as inner products with the dual orbitals

\[
|\phi^\mu\rangle=\sum_\nu|\phi_\nu\rangle(S^{-1})_{\nu\mu}.
\]

Since \(S^{-1}\) is Hermitian, \((S^{-1})^*_{\nu\mu}=(S^{-1})_{\mu\nu}\), and

\[
\langle\phi^\mu|\phi_\lambda\rangle
=\sum_\nu(S^{-1})_{\mu\nu}S_{\nu\lambda}=\delta_{\mu\lambda},
\qquad
\langle\phi^\mu|\psi\rangle=(S^{-1}b)_\mu=c_\mu .
\]

The operator that maps \(\psi\) to its best approximation is

\[
P=\sum_\mu|\phi_\mu\rangle\langle\phi^\mu|
=\sum_{\mu\nu}|\phi_\mu\rangle(S^{-1})_{\mu\nu}\langle\phi_\nu| .
\]

It is Hermitian because \(S^{-1}\) is. It is idempotent because

\[
P^2=\sum_{\mu\lambda}|\phi_\mu\rangle\langle\phi^\mu|\phi_\lambda\rangle\langle\phi^\lambda|
=\sum_\mu|\phi_\mu\rangle\langle\phi^\mu|=P .
\]

The sum \(M=\sum_\mu|\phi_\mu\rangle\langle\phi_\mu|\) lacks this property: \(M^2=\sum_{\mu\nu}|\phi_\mu\rangle S_{\mu\nu}\langle\phi_\nu|\), which equals \(M\) only if \(S=1\).

Two normalized orbitals with real overlap \(s\) show the effect. The state \(\psi=(\phi_1+\phi_2)/\sqrt{2(1+s)}\) lies entirely in their span and has \(b_1=b_2=\sqrt{(1+s)/2}\). Hence \(b^\dagger b=1+s\). Since \(b\) is an eigenvector of \(S\) with eigenvalue \(1+s\), the correct weight is \(b^\dagger S^{-1}b=1\). For the antibonding combination the naive weight is \(1-s\), so the error can have either sign.

In the model crystal the naive count is 5.069 electrons, more than the four present. To interpret this, set \(a=S^{-1/2}b\). The correct weight is \(a^\dagger a\) and the naive one is \(a^\dagger Sa\). The ratio \(5.069/3.994=1.27\) is thus the average eigenvalue of \(S\) sampled by the occupied states, which favour combinations with eigenvalues above one.

## Spilling of a state and of a set of bands

The part of \(\psi_n\) outside the orbital space has squared norm

\[
Q_n=\|(1-P)\psi_n\|^2=\langle\psi_n|1-P|\psi_n\rangle
=1-b_n^\dagger S^{-1}b_n,\qquad 0\le Q_n\le1 .
\]

The second equality uses \((1-P)^\dagger(1-P)=1-P\). The lower bound holds because \(Q_n\) is a squared norm, the upper because \(b_n^\dagger S^{-1}b_n=\|P\psi_n\|^2\ge0\).

The Sanchez-Portal spilling parameter is the average of \(Q_{nk}\) over \(N_b\) chosen bands:

\[
Q_{\rm eq}=\frac1{N_b}\sum_k w_k\sum_{n=1}^{N_b}Q_{nk}.
\]

The electron count requires the occupation-weighted form

\[
Q=\frac1N\sum_k w_k\sum_n f_{nk}\,Q_{nk}.
\]

If the chosen bands are all filled with the same \(f\) and all others are empty, then \(N=fN_b\), the factor \(f\) cancels, and \(Q=Q_{\rm eq}\). This is the insulating case.

Two properties follow.

1. Adding orbitals cannot increase \(Q\), because each \(Q_{nk}\) is a minimum over coefficients and the old coefficients remain available.
2. \(Q\) depends on the span of the orbitals and not on the choice of basis within it. Under \(\phi'_\mu=\sum_\nu\phi_\nu T_{\nu\mu}\) with invertible \(T\), one has \(S'=T^\dagger ST\) and \(b'=T^\dagger b\), so \(b'^\dagger S'^{-1}b'=b^\dagger TT^{-1}S^{-1}(T^\dagger)^{-1}T^\dagger b=b^\dagger S^{-1}b\).

## Charges of the projected density

The density operator at one \(k\) is \(\rho=\sum_n|\psi_n\rangle f_n\langle\psi_n|\). With \(C=S^{-1}B\) and \(f\) the diagonal matrix of occupations, \(P|\psi_n\rangle=\sum_\mu|\phi_\mu\rangle C_{\mu n}\) gives

\[
P\rho P=\sum_{\mu\nu}|\phi_\mu\rangle D_{\mu\nu}\langle\phi_\nu|,
\qquad D=CfC^\dagger=S^{-1}BfB^\dagger S^{-1}.
\]

Its trace is \(\sum_{\mu\nu}D_{\mu\nu}S_{\nu\mu}={\rm Tr}(DS)\). Mulliken analysis assigns each diagonal element of \(DS\) to its orbital:

\[
q^{\rm M}_\mu=\sum_k w_k\,{\rm Re}(DS)_{\mu\mu}
=\sum_k w_k\sum_n f_n\,{\rm Re}(C_{\mu n}B^*_{\mu n}).
\]

The second form uses \(DS=CfB^\dagger\). The complex conjugate of \((DS)_{\mu\mu}\) is \((SD)_{\mu\mu}\), so the real part treats the two orders of the product equally. A Mulliken contribution can be negative. For \(\psi\propto-0.1\,\phi_1+\phi_2\) with \(s=0.25\), orbital 1 receives a charge proportional to \(-0.1\,(-0.1+0.25)=-0.015\).

Loewdin analysis uses the orthonormal orbitals \(|\phi^{\rm L}_\mu\rangle=\sum_\nu|\phi_\nu\rangle(S^{-1/2})_{\nu\mu}\). Their projections are \(\langle\phi^{\rm L}_\mu|\psi_n\rangle=(S^{-1/2}B)_{\mu n}=(S^{1/2}C)_{\mu n}\), so

\[
q^{\rm L}_\mu=\sum_k w_k\sum_n f_n|(S^{1/2}C)_{\mu n}|^2
=\sum_k w_k(S^{1/2}DS^{1/2})_{\mu\mu}.
\]

These charges are not negative. They do not exceed 2, because \(f_n\le2\) and the squared projections of a normalized orbital onto orthonormal states sum to at most one.

## The sum rule

Summing over orbitals turns both definitions into traces. By cyclic invariance, \({\rm Tr}(S^{1/2}DS^{1/2})={\rm Tr}(DS)\). This trace is real because \({\rm Tr}(DS)^*={\rm Tr}(SD)\). Inserting \(D\),

\[
{\rm Tr}(DS)={\rm Tr}(S^{-1}BfB^\dagger)
={\rm Tr}(fB^\dagger S^{-1}B)
=\sum_n f_n\,b_n^\dagger S^{-1}b_n=\sum_n f_n(1-Q_n).
\]

Restoring \(k\) and its weights gives

\[
\sum_\mu q^{\rm M}_\mu=\sum_\mu q^{\rm L}_\mu
=\sum_k w_k\sum_n f_{nk}(1-Q_{nk})=N(1-Q).
\]

The schemes distribute the same trace differently.

A small deficit in the total does not imply an equally small error in the local density. With \(R=1-P\),

\[
\rho=P\rho P+P\rho R+R\rho P+R\rho R .
\]

The cross terms are traceless, since \({\rm Tr}(P\rho R)={\rm Tr}(RP\rho)=0\), so the missing charge is \({\rm Tr}(R\rho R)\). In real space, however, one state contributes the cross term \(2\,{\rm Re}[(P\psi)^*R\psi]\). The integral of its absolute value is bounded by \(2\|P\psi\|\|R\psi\|=2\sqrt{Q_n(1-Q_n)}\). For \(Q_n=0.0015\) the bound is 0.08 electrons per electron in that state, about fifty times the lost charge. This is an upper limit; the cross term was not evaluated for the model crystal. The limit can be reached. For a single real, even, normalized orbital \(\phi\) and \(\psi=\sqrt{1-Q_n}\,\phi+\sqrt{Q_n}\,{\rm sgn}(x)\,\phi\), the second part is orthogonal to \(\phi\), and the cross term is \(2\sqrt{Q_n(1-Q_n)}\,{\rm sgn}(x)\,\phi^2\), whose absolute value integrates to the bound. The local error can therefore be as large as order \(\sqrt{Q_n}\), while the error in the total is of order \(Q_n\).

## Renormalized projections and what they hide

Some applications need projected states that are orthonormal. Take \(N_b\) bands with equal occupation \(f\), and let \(O=B^\dagger S^{-1}B\) be the overlap matrix of the projected states. If \(O\) is nonsingular, the states \(\sum_mP|\psi_m\rangle(O^{-1/2})_{mn}\) are orthonormal and have the density matrix

\[
D'=f\,CO^{-1}C^\dagger .
\]

Since \(C^\dagger SC=B^\dagger S^{-1}SS^{-1}B=O\),

\[
{\rm Tr}(D'S)=f\,{\rm Tr}(O^{-1}C^\dagger SC)=f\,{\rm Tr}(1)=fN_b=N .
\]

The charges now sum to \(N\) whatever the spilling, so their total says nothing about the quality of the orbitals. The sum rule \(N(1-Q)\) belongs to the projection without renormalization.

The extreme case has as many orbitals as filled bands. Then \(B\) is square and invertible, \(O^{-1}=B^{-1}S(B^\dagger)^{-1}\), and

\[
D'=f\,S^{-1}B\,B^{-1}S(B^\dagger)^{-1}\,B^\dagger S^{-1}=f\,S^{-1}.
\]

Every Mulliken and Loewdin charge equals \(f\), however different the atoms are. If there are fewer orbitals than filled bands, \(O\) is singular and the construction fails.

## The model crystal

The cell is 4.0 Å long, with sites A at 0 and B at 1.4 Å. The potential is a sum of periodically repeated Gaussian wells \(-V_j\exp[-(x-\tau_j)^2/2w^2]\), with depths of 40 eV (A) and 30 eV (B) and \(w=0.5\) Å. Four non-interacting electrons fill two bands, separated from the third by 11.6 eV on the eight-point mesh. The orbitals, with width \(\sigma=0.6\) Å, are

\[
\phi_s=(\pi\sigma^2)^{-1/4}e^{-x^2/2\sigma^2},\qquad
\phi_p=\frac{\sqrt2\,x}{\sigma}\,\phi_s .
\]

Their transforms are \(\hat\phi_s(q)=(4\pi\sigma^2)^{1/4}e^{-\sigma^2q^2/2}\) and \(\hat\phi_p(q)=-i\sqrt2\,\sigma q\,\hat\phi_s(q)\). The product of two s Gaussians a distance \(d\) apart is a Gaussian centred midway, multiplied by \(e^{-d^2/4\sigma^2}\). Their overlap is therefore \(s=e^{-1.96/1.44}=0.256\).

The two filled bands have mean spillings of 0.000715 and 0.002337. Hence

\[
Q=\tfrac12(0.000715+0.002337)=0.001526,\qquad
N(1-Q)=4(1-0.001526)=3.9939 .
\]

The root-mean-square norm of the lost part of a wavefunction is \(\sqrt Q=0.039\), relative to a normalized state.

An independent calculation used an eight-cell supercell on a real-space grid, without Bloch sums. Tests confirmed that its least-squares residual reproduces \(Q\), that its charges match the k-space ones, and that the integral of the projected density equals \(N(1-Q)\). Doubling the plane-wave cutoff leaves \(Q\) unchanged in all printed digits. The full values are in the numerical output.

### Why the schemes differ

Site A carries 2.187 electrons in the Mulliken scheme and 2.166 in the Loewdin scheme; site B carries 1.807 and 1.828. The difference of 0.022 per site exceeds the total spilled charge of 0.006. This does not show that the incompleteness of the orbitals matters less than the choice of scheme. The local error of the projected density can be much larger than the total deficit, of order \(\sqrt{Q}\) instead of \(Q\), and the change of a site charge when orbitals are added can also exceed the deficit.

The p orbitals show a larger shift: 0.215 against 0.330 on A, and 0.035 against 0.156 on B. A simple limit shows one mechanism for such a shift. Suppose the filled states were spanned by the s orbitals alone. The p coefficients, and with them the p Mulliken charges, would vanish. Write \(S=1+\Delta\), so that \(S^{1/2}\approx1+\Delta/2\) and \(D\approx2\) on the s block. To leading order in the overlap, the Loewdin charge of a p orbital is

\[
q^{\rm L}_p\approx2\sum_{\nu\in s}\left|\tfrac12\Delta_{p\nu}\right|^2
=\tfrac12\sum_{\nu\in s}|\Delta_{p\nu}|^2 .
\]

The product Gaussian is centred at \(d/2\), so the nearest-neighbour p–s overlap has magnitude \((\sqrt2/\sigma)(d/2)s=0.423\). It contributes \(0.423^2/2=0.09\) electrons. The calculated shifts are 0.115 and 0.122. The estimate shows that orthogonalization can move charge of this order onto a p orbital. It is not a prediction for the model, whose p Mulliken charges do not vanish (0.215 on A) and whose overlap of 0.42 is too large for quantitative use of the leading order.

### Choosing the orbitals

| Width (Å) | Q, s only | Q, s and p |
|---|---|---|
| 0.4 | 0.0976 | 0.0471 |
| 0.5 | 0.0408 | 0.0084 |
| 0.6 | 0.0203 | 0.0015 |
| 0.7 | 0.0226 | 0.0027 |
| 0.8 | 0.0397 | 0.0039 |

Among these widths, 0.6 Å is best for both sets. Adding p functions there reduces the spilling by a factor of 13. The entries need not vary monotonically down a column, because orbitals of different widths span different spaces, not nested ones.

With s functions only, the unrenormalized charges sum to \(4(1-0.0203)=3.92\). Renormalization would raise the sum to 4 and make both charges 2, by the square-matrix result above. The difference between the wells would disappear from the analysis.

Small spilling does not make atomic charges unique. If a flexible set of orbitals centred on A alone reached \(Q\to0\), the sum rule would assign all \(N\) electrons to A.

### Fractional occupations

With three electrons per cell and Fermi-Dirac occupations at \(k_BT=0.5\) eV, the second band is about half filled. The occupation-weighted spilling is 0.001246, and both charge sums are 2.99626, in agreement with \(3(1-0.001246)\). The equal-weight value 0.001526 would predict 2.99542. It overstates the missing charge, 0.00458 instead of 0.00374, mainly because it gives the half-filled second band, which spills more, the same weight as the full first band.

Using band means with the correct fillings gives \((2\times0.000715+1\times0.002337)/3=0.001256\), close to the full result. The third band starts 12 eV, or 24 \(k_BT\), above the chemical potential and is practically empty. The remaining difference therefore comes from uneven filling within the second band, whose spilling varies with \(k\).

## Implementation

At each \(k\), store the orbital coefficients as columns of \(\Phi\) and the states as columns of \(\Psi\), on the same plane waves. Then:

1. Form \(S=\Phi^\dagger\Phi\) and \(B=\Phi^\dagger\Psi\).
2. Solve \(SC=B\).
3. Compute \(Q_n=1-{\rm Re}\sum_\mu B^*_{\mu n}C_{\mu n}\).
4. Accumulate \(f_nw_k{\rm Re}(C_{\mu n}B^*_{\mu n})\) for Mulliken charges and \(f_nw_k|(S^{1/2}C)_{\mu n}|^2\) for Loewdin charges.
5. Accumulate \(f_nw_kQ_n\) and divide by \(N\) at the end.

Agreement between the charge sum and \(N(1-Q)\) checks the bookkeeping of the total, but it cannot detect exchanged orbital labels, and both sides share \(S\) and \(B\). Comparing \(Q_n\) from step 3 with the residual \(\|\Psi_n-\Phi C_n\|^2\), evaluated directly, can also reveal an inconsistent overlap matrix.

The smallest eigenvalue of \(S\) should be monitored. An error \(\delta b\) in the projections changes the coefficients by \(S^{-1}\delta b\), whose norm can reach \(\|\delta b\|/s_{\min}\). In the model \(s_{\min}=0.193\), so the amplification is at most 5.2. As \(s_{\min}\) approaches zero the orbitals approach linear dependence and the coefficients gradually lose accuracy. Nearly redundant combinations should be removed before this loss matters; at exact dependence \(S^{-1}\) does not exist and their removal is unavoidable.

## Computed values

```
hbar^2/2m = 3.80998 eV A^2
cell length = 4.0 A, sites at 0.0, 1.4 A
well depths A, B = 40, 30 eV
well width = 0.5 A, orbital width = 0.6 A
cutoff = 800 eV, k points = 8, electrons/cell = 4
band 1 range on mesh = -29.0182 to -28.8963 eV
band 2 range on mesh = -18.5707 to -17.6295 eV
band 3 range on mesh = -5.9890 to -0.7627 eV
gap on mesh = 11.6405 eV
overlap of isolated s_A and s_B = 0.25638
smallest eigenvalue of S over k = 0.19301
band 1 spilling: mean 0.000715, min 0.000699, max 0.000752
band 2 spilling: mean 0.002337, min 0.002027, max 0.002539
spilling, dual projector = 0.00152576
spilling, supercell least squares = 0.00152576
spilling at doubled cutoff = 0.00152576
charges in electrons: Mulliken, Loewdin, renormalized M, renormalized L
  s_A: 1.972063 1.835590 1.974965 1.838252
  p_A: 0.215296 0.330089 0.215609 0.330687
  s_B: 1.771738 1.671850 1.774601 1.674456
  p_B: 0.034800 0.156368 0.034825 0.156605
  site A: 2.187359 2.165679 2.190574 2.168940
  site B: 1.806538 1.828218 1.809426 1.831060
  sum: 3.993897 3.993897 4.000000 4.000000
N(1 - spilling) = 3.993897 electrons
integral of projected density = 3.993897 electrons
naive count without S^-1 = 5.069416 electrons
orbital width (A), spilling s only, spilling s+p
  0.4  0.097624  0.047117
  0.5  0.040849  0.008402
  0.6  0.020263  0.001526
  0.7  0.022554  0.002700
  0.8  0.039743  0.003858
fractional case: N = 3 electrons, kT = 0.5 eV
  chemical potential = -18.1148 eV
  occupation-weighted spilling = 0.001246
  Mulliken sum = 2.996261 electrons
  Loewdin sum = 2.996261 electrons
  N(1 - equal-weight two-band spilling) = 2.995423 electrons
```
